# Low-Field Onsager Escape: A Slope-to-Intercept Ratio Independent of Pair Separation

Ionizing radiation creates electron–hole pairs in an oxide. A pair that recombines leaves no charge, and a hole whose electron escapes can later be trapped. The escape probability depends strongly on the separation $r_0$ at which the electron comes to rest thermally, a length that is poorly known. In the SiO$_2$ example below, moving $r_0$ from 4 to 12 nm raises the zero-field escape probability from 0.028 to 0.304. Someone who fits a low-field yield with a free intercept and a free slope, and reads them as two independent measures of $r_0$, is misled: in Onsager's model the slope divided by the intercept contains no $r_0$ at all. That ratio tests the model, while the separation has to come from the size of the yield, for example from the intercept, or from the curvature at higher fields.

## Setting and theorem

An electron and a hole move by diffusion in a uniform, unbounded medium of permittivity $\varepsilon$ at temperature $T$. Let $\mathbf r$ point from the hole to the electron, and let $E\ge 0$ be the magnitude of the applied field. The $z$ axis points along the field's force on the electron, and $\mu=\cos\theta=z/r$, so that at $\mu=1$ the field pulls the pair apart. Contact at $r=0$ means certain recombination, and other pairs are absent. Define

$$r_c=\frac{e^2}{4\pi\varepsilon kT},\qquad \beta=\frac{eE}{2kT},\qquad x=\beta r_c .$$

At the Onsager radius $r_c$ the Coulomb attraction equals $kT$ in magnitude.

**Theorem.** For a pair starting at $(r_0,\mu)$, the escape probability at small field is

$$\varphi=e^{-r_c/r_0}\left[1+\beta r_c(1+\mu)+O(E^2)\right].$$

If all initial directions are equally likely,

$$\langle\varphi\rangle=e^{-r_c/r_0}\left[1+\frac{e\,r_c}{2kT}\,E+O(E^2)\right].$$

The slope-to-intercept ratio is $e r_c/(2kT)=e^3/(8\pi\varepsilon k^2T^2)$ for every $r_0$, and also for any isotropic distribution of $r_0$ with a finite mean.

The average matters. For a single direction the ratio is $(1+\mu)$ times as large: double for $\mu=1$ and zero for $\mu=-1$.

## Lemma 1: the equation for escape

*The escape probability satisfies*

$$\nabla^2\varphi+\left(-\frac{r_c}{r^2}\hat{\mathbf r}+2\beta\hat{\mathbf z}\right)\cdot\nabla\varphi=0,\tag{1}$$

*with $\varphi\to0$ at contact and $\varphi\to1$ far away.*

*Proof.* After a short time $dt$ the pair has made a random step $\boldsymbol\delta$, and its chance of escape is unchanged on average: $\varphi(\mathbf r)=\langle\varphi(\mathbf r+\boldsymbol\delta)\rangle$. Let $D$ be the sum of the two diffusion coefficients. The forces on the two carriers are opposite, so the Einstein relation gives $\langle\boldsymbol\delta\rangle=D\mathbf F\,dt/kT$, where $\mathbf F$ is the force on the electron, and $\langle\delta_i\delta_j\rangle=2D\,\delta_{ij}\,dt$. Expanding to order $dt$ leaves $D\nabla^2\varphi+(D/kT)\mathbf F\cdot\nabla\varphi=0$. With

$$\frac{\mathbf F}{kT}=-\frac{e^2}{4\pi\varepsilon kT\,r^2}\hat{\mathbf r}+\frac{eE}{kT}\hat{\mathbf z}$$

and division by $D$, this is (1). ∎

## Lemma 2: Onsager's solution

*Put $A=r_c/r$ and $B=\beta r(1+\mu)$. The solution is*

$$\varphi=e^{-A-B}\sum_{m=0}^{\infty}\frac{A^m}{m!}\sum_{k=m}^{\infty}\frac{B^k}{k!}.\tag{2}$$

*Proof: derivatives.* Write $\varphi=\sum_m p_mT_m$ with $p_m=e^{-A}A^m/m!$ and $T_m=e^{-B}\sum_{k\ge m}B^k/k!$. Since $dp_m/dA=p_{m-1}-p_m$ (with $p_{-1}=0$), shifting the index gives

$$\varphi_A=\sum_m p_m(T_{m+1}-T_m)=-\sum_m p_m e^{-B}\frac{B^m}{m!}.$$

Also $dT_m/dB=e^{-B}B^{m-1}/(m-1)!$ for $m\ge1$, and $T_0=1$ is constant. With $W=e^{-A-B}$ and $s=AB$, therefore,

$$\varphi_A=-W\,I(s),\qquad \varphi_B=W A\,J(s),$$

$$I=\sum_{j\ge0}\frac{s^j}{(j!)^2},\qquad J=\sum_{j\ge0}\frac{s^j}{j!(j+1)!}.$$

Differentiating $sJ$ term by term gives $(sJ)'=I$. The product $s=\beta r_c(1+\mu)$ does not depend on $r$.

Using $A_r=-A/r$, $B_r=B/r$ and $B_\mu=\beta r$,

$$\varphi_r=\frac{W}{r}(AI+sJ),\qquad \varphi_\mu=\beta r_c\,WJ.$$

*Proof: substitution.* In polar coordinates $\hat{\mathbf z}\cdot\nabla\varphi=\mu\varphi_r+(1-\mu^2)\varphi_\mu/r$. Equation (1) times $r^2$ is

$$(r^2\varphi_r)_r-r_c\varphi_r+\left[(1-\mu^2)\varphi_\mu\right]_\mu+2\beta\left[r^2\mu\varphi_r+r(1-\mu^2)\varphi_\mu\right]=0.$$

For the first term, $r^2\varphi_r=W(r_cI+r\,sJ)$ and $W_r=W(A-B)/r$, so

$$(r^2\varphi_r)_r=W\left[sJ+(A-B)(AI+sJ)\right].$$

The second term is $-WA(AI+sJ)$. Their sum is $W[sJ-sI-B\,sJ]$.

For the third, $(1-\mu^2)\beta r_c=(1-\mu)s$. With $W_\mu=-\beta rW$ and $(sJ)_\mu=\beta r_cI$,

$$\left[(1-\mu)W sJ\right]_\mu=W\left[-sJ+(1-\mu)\beta r_cI-\beta r(1-\mu)sJ\right].$$

The field term is

$$W\left[2\beta r_c\mu I+2\beta r\mu\,sJ+2\beta r(1-\mu)sJ\right].$$

The bare $sJ$ terms cancel. The remaining coefficients of $I$ and of $sJ$ are

$$\beta r_c\left[-(1+\mu)+(1-\mu)+2\mu\right]=0,$$

$$\beta r\left[-(1+\mu)-(1-\mu)+2\mu+2(1-\mu)\right]=0.$$

*Proof: boundary values.* The $m=0$ term of (2) is $e^{-A}$. For $m\ge1$, $T_m\le T_1=1-e^{-B}$, and the $p_m$ sum to one. Hence

$$e^{-A}\le\varphi\le e^{-A}+1-e^{-B}.$$

As $r\to0$, $A\to\infty$ and $B\to0$, so $\varphi\to0$. As $r\to\infty$, $A\to0$, so the lower bound tends to one, while $\varphi\le1$ because $T_m\le1$. Both limits are uniform in direction.

*Proof: uniqueness.* The difference of two solutions also obeys (1), which has no term in $\varphi$ itself. By the maximum principle its size in a shell is bounded by its largest size on the two surfaces. That bound tends to zero as the shell fills all space, so the difference vanishes. ∎

Formula (2) was also compared with a direct numerical solution of (1) at $x=0.15$ and $1$, for $r_0=0.35\,r_c$ and $r_0=r_c$, over 40 directions. The largest difference in probability was $1.3\times10^{-8}$.

## Proof of the theorem

At $B=0$, $T_0=1$ and all other $T_m$ vanish, so $\varphi=e^{-A}$. Integrating $\varphi_B$ from there at fixed $A=r_c/r_0$ gives

$$e^{A}\varphi=1+A\int_0^B e^{-b}J(Ab)\,db.\tag{3}$$

Since $J(0)=1$, the first-order term is

$$AB=\frac{r_c}{r_0}\,\beta r_0(1+\mu)=\beta r_c(1+\mu).$$

This is where the separation cancels: for a wider pair the field variable $B$ is larger in proportion to $r_0$, but the Coulomb exponent $A$ is smaller by the same factor.

The remainder can be bounded. From the series, $1\le J(s)\le e^s$. Therefore $e^{-b}J(Ab)-1\ge e^{-b}-1\ge-b$, and $e^{-b}J(Ab)-1\le e^{Ab}-1$. Inserting both in (3),

$$-\tfrac12AB^2\le e^A\varphi-1-AB\le e^{AB}-1-AB.\tag{4}$$

Here $AB\le2x$ and $AB^2\le4x\beta r_0$, so both bounds are of order $E^2$. This proves the first formula. For isotropic directions $\langle\mu\rangle=0$, hence $\langle1+\mu\rangle=1$, which proves the second with $\beta r_c=e r_cE/(2kT)$.

For a distribution of separations, the intercept is the mean of $e^{-r_c/r_0}$, and the slope is that same mean times $er_c/(2kT)$. The bounds (4) contain $r_0$ to at most the first power, so a finite mean separation keeps the remainder of order $E^2$. ∎

## Remark 1: where the separation returns

To second order, $e^{-b}J(Ab)=1+(A/2-1)b+\dots$, so (3) gives

$$e^A\varphi=1+AB+\frac A2\left(\frac A2-1\right)B^2+\dots$$

With $\langle(1+\mu)^2\rangle=1+\tfrac13=\tfrac43$, the averaged second-order term is

$$\frac{r_c}{2r_0}\,\frac{r_c-2r_0}{2r_0}\,\beta^2r_0^2\,\frac43=\frac{x^2}{3}\left(1-\frac{2r_0}{r_c}\right).$$

Close pairs ($r_0<r_c/2$) initially curve above the linear law and wide pairs below it. For $r_0\gg r_c$ the second-order term, relative to the linear one, is about $-\tfrac23\beta r_0$. The linear law thus needs $\beta r_0\ll1$ as well as $x\ll1$.

## Remark 2: the physical reason

Let $\varphi_0=e^{-r_c/r}$ be the zero-field solution and $\varphi_1$ the first-order correction. Equation (1) gives

$$\nabla^2\varphi_1-\frac{r_c}{r^2}\,\partial_r\varphi_1=-2\beta\,\mu\,\frac{d\varphi_0}{dr}.$$

The right side averages to zero over directions. The averaged correction therefore obeys the zero-field equation, whose solutions are $c_1e^{-r_c/r}+c_2$. Absorption at contact requires $c_2=0$, so the correction is a constant multiple of $\varphi_0$, whatever $r_0$ is.

The constant is set far away, at $r\sim1/\beta$. There the Coulomb force is negligible to leading order, and $u=1-\varphi$ obeys $\nabla^2u+2\beta\,\partial_zu=0$. The decaying solution that joins $\varphi_0\approx1-r_c/r$ is

$$u=\frac{r_c}{r}\,e^{-\beta r(1+\mu)}.$$

For $r_c\ll r\ll1/\beta$ this gives $\varphi\approx1-r_c/r+\beta r_c(1+\mu)$, whose averaged shift is $\beta r_c$.

The same matching covers recombination at a finite contact radius $a$. The zero-field solution becomes

$$\varphi_0=\frac{e^{-r_c/r}-e^{-r_c/a}}{1-e^{-r_c/a}}\approx1-\frac Rr,\qquad R=\frac{r_c}{1-e^{-r_c/a}},$$

where the approximation holds at large $r$. The ratio becomes $eR/(2kT)$, still free of $r_0$. For $a=0.5\,r_c$ this predicts a ratio 1.1565 times the point-contact value. Direct solutions at $x=0.002$ and $0.004$, extrapolated to zero field, gave 1.1565 for both $r_0=0.8\,r_c$ and $r_0=2\,r_c$.

## Remark 3: a finite medium removes the linear term at the lowest fields

Let escape mean reaching a sphere of finite radius $L$ centred on the hole. Reversing the field then merely exchanges initial directions, so the averaged probability is even in the signed field. In a bounded region it is also smooth in the field, so it starts with a quadratic rise. In a direct solution with $L=20\,r_c$ and $r_0=0.6\,r_c$, doubling $x$ from 0.005 to 0.01 multiplied the rise by 3.99, close to the quadratic value 4.

The theorem's linear term is really linear in $|E|$, and it needs the length $1/\beta$ to fit inside the medium. The window is

$$\frac1L\ll\beta\ll\frac1{r_c},\qquad \beta r_0\ll1.$$

## Worked example: a thick oxide near zero bias

Take SiO$_2$ with relative permittivity 3.9 at 300 K, 1000 nm thick, at 0.005 MV/cm, which is 0.50 V across the film. These are rough values for a thick isolation oxide near zero bias. Then $r_c=14.28$ nm and $kT=0.02585$ eV, so

$$\frac{er_c}{2kT}=\frac{14.28\times10^{-9}\ \text{m}}{2\times0.02585\ \text{V}}=2.76\times10^{-7}\ \text{m/V}=27.6\ \text{cm/MV}.$$

At the applied field $x=27.62\times0.005=0.138$. For $r_0=8$ nm the zero-field escape is $e^{-14.28/8}=0.168$. The linear law gives $0.168\times1.138=0.191$, and the full series also gives 0.191.

| $r_0$ (nm) | Escape, $E=0$ | Escape, 0.005 MV/cm | Relative rise |
|---|---|---|---|
| 4 | 0.028 | 0.032 | 0.141 |
| 8 | 0.168 | 0.191 | 0.137 |
| 12 | 0.304 | 0.345 | 0.134 |

The escape probability changes elevenfold down the table, while the relative rise stays near 0.138. The small spread is the second-order term: for 4 nm it is $(0.138^2/3)(1-8/14.28)=+0.003$, and for 12 nm it is $-0.004$.

The linear law fails well below ordinary gate-oxide operating fields. The value $x=1$ is reached at 0.036 MV/cm. At 0.1 MV/cm and $r_0=8$ nm the linear law gives 0.63 against 0.54 from the full series; at 1 MV/cm it gives 4.8, which is no probability, against 0.94. The 0.94 is a value of the diffusion model only: over the 0.9 nm free path estimated below, 1 MV/cm supplies about $3.6\,kT$, so the electron is no longer thermal and Lemma 1 does not describe it.

The film's thickness affects the intercept more than the escape at the applied field. For a hole that stays fixed at mid-oxide, the sphere of radius 500 nm that touches both electrodes must be crossed before an electrode is reached. Its escape probability is thus an upper bound for the film, and that of the unbounded medium is a lower bound, image forces aside. At 0.005 MV/cm both are 0.191. At zero field they are 0.173 and 0.168. With the sphere's own zero-field value as intercept, the relative rise would be $0.1908/0.1726-1\approx0.105$ instead of 0.137. The theorem's intercept is the one extrapolated from the linear window. Its edges, $\beta L=1$ and $x=1$, lie at 0.001 and 0.036 MV/cm, and the law holds only well inside them: a straight line fitted to (2) over that whole range gives ratios of about 32, 26 and 21 cm/MV for $r_0=4$, 8 and 12 nm. Mid-oxide is also the most favourable depth. Pairs created within $1/\beta$ of an absorbing electrode escape more easily and respond less to the field, and they make up a fraction of order $1/(\beta d)\approx0.1$ of a film of thickness $d=1000$ nm. Averaged over depth, the escape at 0.005 MV/cm is about 0.20 and the slope-to-intercept ratio near that field is roughly 23 cm/MV rather than 27.6.

Real irradiated oxides depart from the model in several ways, and one is the presence of neighbouring pairs. With a rough stopping power of 1.6 MeV cm$^2$/g and 17 eV per pair, energetic electrons leave pairs about 48 nm apart on average, closer than $1/\beta=103$ nm, the distance at which the linear term is formed. The Coulomb energy due to a single charge 48 nm away is about $0.3\,kT$, which could alter the escape by more than the 14% rise sought; that change is not computed here. Trapped holes matter too. A sheet of $1.1\times10^{10}$ cm$^{-2}$ makes a field step equal to the applied field, and about 70 rad would supply it if every escaped hole were trapped in one sheet. Incomplete lattice polarization could raise the ratio. A relative permittivity of 2.1, a rough value for the fast electronic response, would give 51 cm/MV if it held at all distances. That is an upper limit. By the matching of Remark 2 the ratio is $eR/(2kT)$ with $1/R=\int_0^\infty e^{U(r)/kT}\,dr/r^2$, where $U$ is the pair's interaction energy, so it is set by the screening at distances of order $r_c$, not $1/\beta$. If 2.1 held only inside $r_c$ and 3.9 outside, then $1/R=(1-e^{-1})/(14.28\ \text{nm})+e^{-1}/(26.5\ \text{nm})$ and the ratio would be 33 cm/MV. At a rough mobility of 20 cm$^2$/Vs, diffusing over $r_c$ takes about 4 ps, some tens of lattice vibration periods, which suggests, but does not show, that the lattice largely keeps up. At 400 K, with 3.9 held fixed, the ratio falls to 15.5 cm/MV.

Diffusion itself is only a rough approximation at 8 nm, because a pair that recombines must first pass through smaller separations, where it is poorer still. A rough mobility of 20 cm$^2$/Vs and mass of $0.5\,m_e$ give a mean free path of 0.9 nm, or $0.07\,r_c$. The Coulomb field supplies $0.2\,kT$ per free path at 8 nm and, growing as $1/r^2$, four times that at 4 nm, so the 4 nm row illustrates the formula more than it describes an electron in SiO$_2$. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
INPUTS
temperature 300 K, relative permittivity 3.9
oxide thickness 1000 nm
applied field 0.005 MV/cm
voltage across oxide 0.50 V
MAIN RESULT
thermal energy kT 0.02585 eV
Onsager radius rc 14.28 nm
ratio e rc/(2kT) 2.762e-07 m/V
the same ratio 27.62 cm/MV
field where x = 1: 0.0362 MV/cm
x at applied field 0.1381
field length 1/beta 103.4 nm
SEPARATION: zero-field escape, ratio from series (cm/MV),
  escape at applied field, its relative rise
   4 nm: 0.0281, 27.62, 0.0321, 0.1409
   8 nm: 0.1678, 27.62, 0.1908, 0.1373
  12 nm: 0.3042, 27.62, 0.3449, 0.1338
ratio, spread of separations 27.62 cm/MV
FIELD SCAN at 8 nm: full series, linear law
0.002 MV/cm: 0.1770, 0.1770
0.005 MV/cm: 0.1908, 0.1909
0.010 MV/cm: 0.2135, 0.2141
0.030 MV/cm: 0.3001, 0.3068
0.100 MV/cm: 0.5363, 0.6311
1.000 MV/cm: 0.9423, 4.8016
CHECKS BY THE BOUNDARY-VALUE SOLVER (lengths in rc)
largest difference from Onsager series 1.3e-08
contact radius 0.5: predicted slope in x 1.1565
  solved, r0 = 0.8 and 2: 1.1565, 1.1565
sphere radius 20: rise on doubling field x 3.992
NEGLECTED EFFECTS (rough inputs), pair at 8 nm
exp(-rc/a), contact radius a = 0.5 nm: 3.9e-13
escape, unbounded oxide 0.19078
escape, sphere of radius 500 nm 0.19079
zero-field escape, same sphere 0.17261
field where 1/beta = 500 nm: 0.00103 MV/cm
image-force scale rc/thickness 0.0143 kT
stopping power 1.6 MeV cm2/g, 17 eV per pair
pair spacing on track 48.3 nm
neighbour Coulomb energy 0.30 kT
mobility 20 cm2/Vs, mass 0.5 m_e
mean free path 0.94 nm, over rc 0.066
Coulomb field at r0 0.0577 MV/cm
energy gain per free path 0.21 kT
ratio if permittivity were 2.1: 51.3 cm/MV
ratio at 400 K 15.54 cm/MV
hole sheet giving the applied field 1.08e+10 cm^-2
dose for it if all escaped holes are trapped 70 rad
```
